# Static Susceptibility of a Quantum Quartic Oscillator by Path-Integral Monte Carlo: a numerical check

```python
# RESULT UNDER TEST: for H = p^2/2m + k x^2/2 + g x^4/4 - f x the static
# susceptibility chi = d<x>/df at f=0 is the imaginary-time integral of
# <x(tau)x(0)>, equal to beta*<centroid^2> of the closed path. It is not
# beta*<x^2>, the equal-time value, which is larger.
# Symbols: beta = 1/(kB T) in 1/eV, x in nm, k in eV/nm^2, g in eV/nm^4,
# f in eV/nm, H2M = hbar^2/m in eV nm^2, P = number of beads,
# J = mean-field coupling between cells, Z = mode charge in units of e.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

KB = sc.k / sc.e
MASS_U, Z, CELL, EPS_INF = 24.0, 7.0, 0.39, 5.0
K2, G4, J = 40.0, 1.0e5, 45.0
H2M = sc.hbar**2 / (MASS_U * sc.atomic_mass) / sc.e * 1e18
E_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9          # V nm
VOL = CELL**3
PREF = Z**2 * E_OVER_EPS0 / VOL                  # eV/nm^2
BEADS = 32

GRID = np.linspace(-0.07, 0.07, 141)
DX = GRID[1] - GRID[0]
SEP = np.arange(GRID.size)[:, None] - np.arange(GRID.size)[None, :]
SAFE = np.where(SEP == 0, 1, SEP)
KINETIC = H2M / (2 * DX**2) * np.where(
    SEP == 0, np.pi**2 / 3, 2.0 * (1 - 2 * (np.abs(SEP) % 2)) / SAFE**2)


def potential(x, k, g, f=0.0):
    return 0.5 * k * x**2 + 0.25 * g * x**4 - f * x


def levels(k, g, f=0.0):
    """Energies and position matrix from a sinc-grid diagonalization."""
    energy, vec = np.linalg.eigh(KINETIC + np.diag(potential(GRID, k, g, f)))
    return energy, vec.T @ (GRID[:, None] * vec)


def weights(energy, beta):
    p = np.exp(-beta * (energy - energy[0]))
    return p / p.sum()


def kubo(energy, op, beta):
    """Isothermal static susceptibility from the spectral sum."""
    p = weights(energy, beta)
    gap = energy[None, :] - energy[:, None]
    same = np.abs(gap) < 1e-9
    w = np.where(same, beta * p[:, None],
                 (p[:, None] - p[None, :]) / np.where(same, 1.0, gap))
    return np.sum(w * op**2) - beta * (p @ np.diag(op))**2


def equal_time(energy, op, beta):
    return beta * (weights(energy, beta) @ (op**2).sum(axis=1))


def mean_x(k, g, beta, f):
    energy, xmat = levels(k, g, f)
    return weights(energy, beta) @ np.diag(xmat)


def bead_exact(k, g, beta, beads, f=0.0):
    """P-bead correlations C_j and <x>, by transfer matrix, no sampling."""
    v = potential(GRID, k, g, f)
    dist2 = (GRID[:, None] - GRID[None, :])**2
    kern = np.exp(-beads * dist2 / (2 * beta * H2M)
                  - beta / (2 * beads) * (v[:, None] + v[None, :]))
    lam, vec = np.linalg.eigh(kern)
    lam = np.clip(lam / lam.max(), 0.0, None)
    xmat = vec.T @ (GRID[:, None] * vec)
    part = np.sum(lam**beads)
    corr = np.array([(lam**(beads - j)) @ xmat**2 @ (lam**j)
                     for j in range(beads)]) / part
    return corr, (lam**beads) @ np.diag(xmat) / part


def gaussian_stiffness(k, g, beta):
    def residual(kappa):
        quantum = np.sqrt(kappa * H2M)
        var = quantum / (2 * kappa) / np.tanh(beta * quantum / 2)
        return kappa - k - 3 * g * var
    return brentq(residual, 1e-3, 1e4)


def pimc(k, g, beta, kappa, step, rng, walkers=2000, burn=150, sweeps=600):
    """Sample closed paths; return per-walker means and diagnostics."""
    spring = BEADS / (beta * H2M)
    one = np.eye(BEADS)
    precision = ((2 * spring + beta * kappa / BEADS) * one
                 - spring * (np.roll(one, 1, 0) + np.roll(one, -1, 0)))
    lam, modes = np.linalg.eigh(precision)
    shape = (modes / np.sqrt(lam)).T

    def draw():
        return rng.standard_normal((walkers, BEADS)) @ shape

    def excess(path):
        sq = path * path
        return beta / BEADS * np.sum(
            (0.5 * (k - kappa) + 0.25 * g * sq) * sq, axis=1)

    path = draw()
    w = excess(path)
    keep = np.sqrt(1 - step**2)
    sums, square, accepted = np.zeros((3, walkers)), 0.0, 0.0
    for sweep in range(burn + sweeps):
        trial = keep * path + step * draw()
        w_trial = excess(trial)
        ok = rng.random(walkers) < np.exp(np.minimum(0.0, w - w_trial))
        path[ok] = trial[ok]
        w[ok] = w_trial[ok]
        if sweep >= burn:
            centroid2 = path.mean(axis=1)**2
            sums[0] += centroid2
            sums[1] += (path * path).mean(axis=1)
            half = BEADS // 2
            sums[2] += (path[:, :half] * path[:, half:]).mean(axis=1)
            square += np.mean(centroid2**2)
            accepted += ok.mean()
    sums /= sweeps
    single_var = square / sweeps - sums[0].mean()**2
    inefficiency = sweeps * sums[0].var(ddof=1) / single_var
    return sums, accepted / sweeps, inefficiency


def mean_err(a):
    return a.mean(), a.std(ddof=1) / np.sqrt(a.size)


def permittivity(chi, coupling=J):
    return EPS_INF + PREF * chi / (1 - coupling * chi)


# ---- continuum identities at 30 K ----
b30 = 1 / (KB * 30.0)
en, xm = levels(K2, G4)
chi30, eq30 = kubo(en, xm, b30), equal_time(en, xm, b30)
df = 1e-3
slope = (mean_x(K2, G4, b30, df) - mean_x(K2, G4, b30, -df)) / (2 * df)
assert abs(slope / chi30 - 1) < 1e-4
node, wt = np.polynomial.legendre.leggauss(80)
rel = en - en[0]
integral = 0.0
for t, q in zip(0.5 * b30 * (node + 1), 0.5 * b30 * wt):
    integral += q * (np.exp(-(b30 - t) * rel) @ xm**2 @ np.exp(-t * rel))
integral /= np.exp(-b30 * rel).sum()
assert abs(integral / chi30 - 1) < 1e-6

# ---- harmonic limit, continuum and few beads ----
kh = 65.0
eh, xh = levels(kh, 0.0)
uh = b30 * np.sqrt(kh * H2M)
assert abs(kubo(eh, xh, b30) * kh - 1) < 1e-6
assert abs(equal_time(eh, xh, b30) * kh / (uh / 2 / np.tanh(uh / 2)) - 1) < 1e-6
corr_h, _ = bead_exact(kh, 0.0, b30, 8)
assert abs(b30 * corr_h.mean() * kh - 1) < 1e-6

# ---- bead-level sum rule and Trotter order ----
corr16, _ = bead_exact(K2, G4, b30, 16)
up = bead_exact(K2, G4, b30, 16, df)[1]
down = bead_exact(K2, G4, b30, 16, -df)[1]
assert abs((up - down) / (2 * df) / (b30 * corr16.mean()) - 1) < 1e-4
trotter = {n: b30 * bead_exact(K2, G4, b30, n)[0].mean() / chi30 - 1
           for n in (16, 32)}
order_ratio = trotter[16] / trotter[32]
assert 3.5 < order_ratio < 4.5

print(f"hbar^2/m = {H2M:.4e} eV nm^2; mass {MASS_U:.0f} u")
print(f"k = {K2:.0f} eV/nm^2, g = {G4:.1e} eV/nm^4, J = {J:.0f} eV/nm^2")
print(f"Z* = {Z:.0f}, cell edge {CELL} nm, eps_inf = {EPS_INF:.0f}")
print(f"Z*^2 e^2/(eps0 v) = {PREF:.0f} eV/nm^2")
print(f"first level spacing = {1e3 * (en[1] - en[0]):.2f} meV")
print(f"Trotter error of chi, 30 K: P=16 {100 * trotter[16]:.3f} %,"
      f" P=32 {100 * trotter[32]:.3f} %, ratio {order_ratio:.2f}")
print(f"beads {BEADS}, walkers 2000, burn-in 150, measured sweeps 600")

# ---- path-integral Monte Carlo at three temperatures ----
rng = np.random.default_rng(20)


def check_run(k, g, beta, sums):
    corr, _ = bead_exact(k, g, beta, BEADS)
    targets = (corr.mean(), corr[0], corr[BEADS // 2])
    for row, target in zip(sums, targets):
        value, err = mean_err(row)
        assert abs(value - target) < 4.5 * err, (value, target, err)


for temp in (30.0, 77.0, 300.0):
    beta = 1 / (KB * temp)
    kappa = gaussian_stiffness(K2, G4, beta)
    sums, acc, ineff = pimc(K2, G4, beta, kappa, 0.9, rng)
    check_run(K2, G4, beta, sums)
    chi, dchi = mean_err(beta * sums[0])
    eq, deq = mean_err(beta * sums[1])
    gap, dgap = mean_err(beta * (sums[1] - sums[0]))
    ref, ref_eq = kubo(en, xm, beta), equal_time(en, xm, beta)
    bound = beta**2 * H2M / 12
    assert 0 < ref_eq - ref <= bound
    assert gap > 10 * dgap and J * ref < 1
    eps_err = PREF * dchi / (1 - J * chi)**2
    print(f"-- T = {temp:.0f} K: kappa {kappa:.1f} eV/nm^2,"
          f" acceptance {acc:.2f}, inefficiency {ineff:.2f}")
    print(f"chi: PIMC {chi:.6f} +- {dchi:.6f}, diag. {ref:.6f} nm^2/eV")
    print(f"beta<x^2>: PIMC {eq:.6f} +- {deq:.6f},"
          f" diag. {ref_eq:.6f} nm^2/eV")
    print(f"gap: PIMC {gap:.6f} +- {dgap:.6f}, bound {bound:.6f} nm^2/eV")
    print(f"permittivity: PIMC {permittivity(chi):.1f} +- {eps_err:.1f},"
          f" diag. {permittivity(ref):.1f}")
    if J * ref_eq < 1:
        print(f"wrong permittivity from beta<x^2>: {permittivity(ref_eq):.1f}")
    else:
        print(f"J beta<x^2> = {J * ref_eq:.3f} > 1 (false instability),"
              f" J chi = {J * ref:.3f}")
    if temp == 30.0:
        assert J * eq > 1 > J * chi
        c0, dc0 = mean_err(1e6 * sums[1])
        ch, dch = mean_err(1e6 * sums[2])
        print(f"<x(tau)x(0)>: tau=0 {c0:.2f} +- {dc0:.2f},"
              f" tau=beta/2 {ch:.2f} +- {dch:.2f} pm^2")
    if temp == 300.0:
        assert (ref_eq - ref) / bound > 0.97

# ---- harder case: double well, reference stiffness deliberately detuned ----
kd = -40.0
kappa_d = 1.3 * gaussian_stiffness(kd, G4, b30)
sums, acc, ineff = pimc(kd, G4, b30, kappa_d, 0.7, rng)
check_run(kd, G4, b30, sums)
ed, xd = levels(kd, G4)
chi, dchi = mean_err(b30 * sums[0])
print(f"-- double well k = {kd:.0f} eV/nm^2, 30 K:"
      f" barrier {1e3 * kd**2 / (4 * G4):.1f} meV")
print(f"chi: PIMC {chi:.5f} +- {dchi:.5f},"
      f" diag. {kubo(ed, xd, b30):.5f} nm^2/eV")
print(f"beta<x^2> diag. {equal_time(ed, xd, b30):.5f} nm^2/eV,"
      f" acceptance {acc:.2f}, inefficiency {ineff:.2f}")

# ---- low-temperature limit and false transition ----
b4 = 1 / (KB * 4.0)
chi4, eq4 = kubo(en, xm, b4), equal_time(en, xm, b4)
ground = 2 * np.sum(xm[0, 1:]**2 / (en[1:] - en[0]))
assert abs(chi4 / ground - 1) < 1e-6 and J * chi4 < 1 and eq4 > 5 * chi4
t_false = brentq(lambda t: J * equal_time(en, xm, 1 / (KB * t)) - 1, 10, 200)
print(f"-- 4 K: chi {chi4:.6f}, beta<x^2> {eq4:.5f} nm^2/eV,"
      f" permittivity {permittivity(chi4):.1f}")
print(f"false instability temperature = {t_false:.1f} K")


# ---- effects outside the model, for the 30 K example ----
def three_component(nb):
    """One cell with isotropic quartic term in three components."""
    x1, x2, one = xm[:nb, :nb], (xm @ xm)[:nb, :nb], np.eye(nb)
    h1 = np.diag(en[:nb])

    def prod(a, b, c):
        return np.kron(np.kron(a, b), c)
    ham = prod(h1, one, one) + prod(one, h1, one) + prod(one, one, h1)
    ham += 0.5 * G4 * (prod(x2, x2, one) + prod(x2, one, x2)
                       + prod(one, x2, x2))
    energy, vec = np.linalg.eigh(ham)
    return kubo(energy, vec.T @ prod(x1, one, one) @ vec, b30)


chi3 = three_component(9)
assert abs(three_component(7) / chi3 - 1) < 0.005


def pair_cluster(nb, bond):
    """Response per cell of two cells joined by one explicit bond."""
    x1, one, h1 = xm[:nb, :nb], np.eye(nb), np.diag(en[:nb])
    ham = np.kron(h1, one) + np.kron(one, h1) - bond * np.kron(x1, x1)
    energy, vec = np.linalg.eigh(ham)
    total = vec.T @ (np.kron(x1, one) + np.kron(one, x1)) @ vec
    return 0.5 * kubo(energy, total, b30)


assert abs(pair_cluster(12, 0.0) / chi30 - 1) < 1e-3
chi_pair = pair_cluster(12, J / 6)
eps30 = permittivity(chi30)
print(f"-- neglected effects at 30 K; model permittivity {eps30:.1f}")
print(f"three mode components: permittivity {permittivity(chi3):.0f}")
print(f"one explicit neighbour bond (J/6): permittivity"
      f" {permittivity(chi_pair, 5 * J / 6):.1f}")


def local_force(applied):
    return brentq(lambda f: f - J * mean_x(K2, G4, b30, f) - applied, 0, 3)


def displacement(applied):
    return mean_x(K2, G4, b30, local_force(applied))


weak = 7e-5
assert abs(PREF * displacement(weak) / weak / (eps30 - EPS_INF) - 1) < 1e-4
T_OX, EPS_OX, T_FILM = 0.5, 3.9, 10.0
for field in (0.05, 0.5):                        # MV/cm; 10 MV/cm = 1 V/nm
    applied = Z * field / 10
    floc = local_force(applied)
    eb, xb = levels(K2, G4, floc)
    eps_bias = permittivity(kubo(eb, xb, b30))
    h = 0.005 * applied
    fd = (displacement(applied + h) - displacement(applied - h)) / (2 * h)
    assert abs(PREF * fd / (eps_bias - EPS_INF) - 1) < 1e-3
    x0 = mean_x(K2, G4, b30, floc)
    pol = Z * x0 / VOL * sc.e * 1e20             # uC/cm^2
    d_eps0 = EPS_INF * field / 10 + Z * x0 / VOL * E_OVER_EPS0
    print(f"film field {field} MV/cm: permittivity {eps_bias:.1f},"
          f" <x> {1e3 * x0:.2f} pm")
    print(f"  polarization {pol:.2f} uC/cm2,"
          f" SiO2 interlayer field {10 * d_eps0 / EPS_OX:.1f} MV/cm")
stack = (T_FILM + T_OX) / (T_FILM / eps30 + T_OX / EPS_OX)
eot = T_OX + EPS_OX * T_FILM / eps30
print(f"{T_FILM:.0f} nm film + {T_OX} nm SiO2 (eps {EPS_OX}):"
      f" stack permittivity {stack:.1f}, EOT {eot:.3f} nm")
BARRIER, M_TUN = 3.1, 0.5
decay = np.sqrt(2 * M_TUN * sc.m_e * BARRIER * sc.e) / sc.hbar * 1e-9
print(f"SiO2 WKB factor ({BARRIER} eV, {M_TUN} m_e):"
      f" {np.exp(-2 * decay * T_OX):.1e}")
print("OK")
```

Running it gives:

```
hbar^2/m = 1.7417e-06 eV nm^2; mass 24 u
k = 40 eV/nm^2, g = 1.0e+05 eV/nm^4, J = 45 eV/nm^2
Z* = 7, cell edge 0.39 nm, eps_inf = 5
Z*^2 e^2/(eps0 v) = 14947 eV/nm^2
first level spacing = 10.49 meV
Trotter error of chi, 30 K: P=16 0.317 %, P=32 0.080 %, ratio 3.94
beads 32, walkers 2000, burn-in 150, measured sweeps 600
-- T = 30 K: kappa 65.3 eV/nm^2, acceptance 0.95, inefficiency 1.77
chi: PIMC 0.015691 +- 0.000025, diag. 0.015661 nm^2/eV
beta<x^2>: PIMC 0.033005 +- 0.000027, diag. 0.033021 nm^2/eV
gap: PIMC 0.017315 +- 0.000011, bound 0.021718 nm^2/eV
permittivity: PIMC 802.9 +- 4.4, diag. 797.9
J beta<x^2> = 1.486 > 1 (false instability), J chi = 0.705
<x(tau)x(0)>: tau=0 85.33 +- 0.07, tau=beta/2 21.89 +- 0.07 pm^2
-- T = 77 K: kappa 73.4 eV/nm^2, acceptance 0.94, inefficiency 1.52
chi: PIMC 0.014181 +- 0.000020, diag. 0.014212 nm^2/eV
beta<x^2>: PIMC 0.017325 +- 0.000020, diag. 0.017359 nm^2/eV
gap: PIMC 0.003144 +- 0.000002, bound 0.003297 nm^2/eV
permittivity: PIMC 590.8 +- 2.3, diag. 594.3
wrong permittivity from beta<x^2>: 1190.7
-- T = 300 K: kappa 111.3 eV/nm^2, acceptance 0.91, inefficiency 1.80
chi: PIMC 0.009803 +- 0.000014, diag. 0.009786 nm^2/eV
beta<x^2>: PIMC 0.010019 +- 0.000014, diag. 0.010002 nm^2/eV
gap: PIMC 0.000216 +- 0.000000, bound 0.000217 nm^2/eV
permittivity: PIMC 267.2 +- 0.7, diag. 266.4
wrong permittivity from beta<x^2>: 276.9
-- double well k = -40 eV/nm^2, 30 K: barrier 4.0 meV
chi: PIMC 0.08715 +- 0.00019, diag. 0.08699 nm^2/eV
beta<x^2> diag. 0.10642 nm^2/eV, acceptance 0.66, inefficiency 7.75
-- 4 K: chi 0.015793, beta<x^2> 0.24043 nm^2/eV, permittivity 821.0
false instability temperature = 50.0 K
-- neglected effects at 30 K; model permittivity 797.9
three mode components: permittivity 478
one explicit neighbour bond (J/6): permittivity 793.2
film field 0.05 MV/cm: permittivity 771.4, <x> 1.84 pm
  polarization 3.47 uC/cm2, SiO2 interlayer field 10.1 MV/cm
film field 0.5 MV/cm: permittivity 297.7, <x> 12.05 pm
  polarization 22.78 uC/cm2, SiO2 interlayer field 66.6 MV/cm
10 nm film + 0.5 nm SiO2 (eps 3.9): stack permittivity 74.6, EOT 0.549 nm
SiO2 WKB factor (3.1 eV, 0.5 m_e): 1.7e-03
OK
```
